**Hole tunnelling through oxynitride at fixed capacitance**

With permittivity ε = ε₀ + Δε·x and hole barrier φ = φ₀ − Δφ·x between silica (x = 0) and nitride (x = 1), and with constant mass, the tunnelling exponent is proportional to ε√φ. It peaks at x* = (2/3)φ₀/Δφ − (1/3)ε₀/Δε, which is 0.793 for ε from 3.9 to 7.5 and φ from 4.5 to 1.9 eV. The program asserts this position against direct maximisation of the integrated exponent for the main case and 32 other sets of end values, including cases where a pure material is best. It also asserts the barrier transmission against a numerical solution of the Schrödinger equation, and the two-band dispersion against a small band matrix. The output shows a flat optimum: the merit is 27.5 % above silica but 2.0 % above nitride. A film voltage of 1 V moves the peak to 0.66. Two-band dispersion alone moves it up to 0.98 if the band-edge mass is the same at all compositions, as the program assumes. If the interband coupling is instead held at its silica value, a case the program does not run, the peak moves down to 0.61. With voltage, an upper estimate of hole confinement and two-band dispersion together, the peak lies at 0.68 for fixed edge mass. For fixed coupling it lies at 0.44, and pure nitride is then worse than silica.

## Check in Python

```python
"""Hole tunnelling through an oxynitride film at fixed capacitance.

Result under test: with permittivity eps = eps0 + d_eps*x and hole barrier
phi = phi0 - d_phi*x (x = 0 silica, x = 1 nitride) and constant mass, the
tunnelling action is proportional to eps*sqrt(phi) and peaks at
    x_peak = (2/3)*phi0/d_phi - (1/3)*eps0/d_eps.
The action is 2 * integral of kappa over the film; transmission ~ exp(-action).
Energies in eV, lengths in nm, masses in electron masses, fields in V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/(2 m_e), eV nm^2
EPS_OX = 3.9
ENDS = (3.9, 7.5, 4.5, 1.9)   # eps silica, eps nitride, phi silica, phi nitride
EOT = 1.5                     # equivalent oxide thickness
MASS = 0.4                    # rough tunnelling mass of the hole
BIAS = 1.0                    # voltage across the film
GAPS = (9.0, 5.3)             # rough band gaps, silica and nitride
E_IN = 0.1                    # kinetic energy of the incident hole
EPS_SI, MASS_SI = 11.7, 0.29  # silicon permittivity, rough heavy-hole mass
TEMP = 358.0                  # temperature of use, K
BREAKDOWN = 10.0              # rough breakdown field, MV/cm

gl_x, gl_w = np.polynomial.legendre.leggauss(40)
NODES, WEIGHTS = (gl_x + 1) / 2, gl_w / 2


def eps_of(x, ends=ENDS):
    return ends[0] + (ends[1] - ends[0]) * x


def phi_of(x, ends=ENDS):
    return ends[2] + (ends[3] - ends[2]) * x


def thickness(x, ends=ENDS):
    return EOT * eps_of(x, ends) / EPS_OX


def action(x, ends=ENDS, bias=0.0, lowering=0.0, mass_rise=0.0, bow=0.0,
           gaps=None):
    """Twice the integral of kappa over the film, by Gauss quadrature."""
    x = np.asarray(x, float)[..., None]
    local = phi_of(x, ends) - bow * x * (1 - x) - lowering - bias * NODES
    kappa2 = MASS * (1 + mass_rise * x) * local / KIN
    if gaps is not None:
        kappa2 = kappa2 * (1 - local / (gaps[0] + (gaps[1] - gaps[0]) * x))
    return np.sum(2 * thickness(x, ends) * np.sqrt(kappa2) * WEIGHTS, axis=-1)


def best(func):
    """Position of the global maximum of func on [0, 1]."""
    grid = np.linspace(0, 1, 1001)
    i = int(np.argmax(func(grid)))
    low, high = grid[max(i - 1, 0)], grid[min(i + 1, 1000)]
    res = minimize_scalar(lambda s: -float(func(s)), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-9})
    return float(res.x)


def peak_formula(ends):
    d_eps, d_phi = ends[1] - ends[0], ends[2] - ends[3]
    return 2 * ends[2] / (3 * d_phi) - ends[0] / (3 * d_eps)


def merit(x):
    return eps_of(x) * np.sqrt(phi_of(x))


# --- transmission: integrated Schroedinger equation against closed forms ---
def transmission_ode(phi, width):
    k = np.sqrt(MASS * E_IN / KIN)
    kappa2 = MASS * phi / KIN
    sol = solve_ivp(lambda z, y: [y[1], kappa2 * y[0]], (width, 0.0),
                    np.array([1.0 + 0j, 1j * k]), method="DOP853",
                    rtol=1e-11, atol=1e-12)
    psi, slope = sol.y[:, -1]
    return 1 / abs((psi + slope / (1j * k)) / 2)**2


def transmission(x):
    k2, q2 = MASS * E_IN / KIN, MASS * phi_of(x) / KIN
    s = np.sinh(np.sqrt(q2) * thickness(x))
    return 1 / (1 + (k2 + q2)**2 / (4 * k2 * q2) * s**2)


for x in (0.0, 0.5, 1.0):
    t_ode = transmission_ode(phi_of(x), thickness(x))
    assert abs(t_ode / transmission(x) - 1) < 1e-6
    t_thicker = transmission_ode(phi_of(x), thickness(x) + 0.2)
    decay = np.log(t_ode / t_thicker) / 0.2
    assert abs(decay / (float(action(x)) / thickness(x)) - 1) < 1e-6

# --- position of the peak, including cases where an end is best ---
x_peak = peak_formula(ENDS)
assert abs(best(action) - x_peak) < 1e-5
rng = np.random.default_rng(3)
cases = [(3.9, 7.5, 3.1, 2.1), (3.9, 4.5, 4.5, 1.9)]
for _ in range(30):
    e0, p0 = rng.uniform(3, 5), rng.uniform(3, 5)
    cases.append((e0, e0 + rng.uniform(1, 8), p0, rng.uniform(0.8, 2.5)))
for ends in cases:
    found = best(lambda s: action(s, ends))
    assert abs(found - np.clip(peak_formula(ends), 0, 1)) < 1e-5
assert peak_formula(cases[0]) > 1 and peak_formula(cases[1]) < 0

# at equal physical thickness the action only falls with nitrogen
grid = np.linspace(0, 1, 201)
assert np.all(np.diff(action(grid) / thickness(grid)) < 0)

# --- height of the peak and the composition equal to pure nitride ---
d_eps, d_phi = ENDS[1] - ENDS[0], ENDS[2] - ENDS[3]
x_eps, x_phi = -ENDS[0] / d_eps, ENDS[2] / d_phi
span = x_phi - x_eps
merit_peak = np.sqrt(4 / 27 * d_eps**2 * d_phi * span**3)
assert abs(np.max(merit(np.linspace(0, 1, 100001))) / merit_peak - 1) < 1e-8
d_end, u_end = x_phi - 1, 1 - x_eps
x_equal = x_eps + (d_end + np.sqrt(d_end**2 + 4 * d_end * u_end)) / 2
x_root = brentq(lambda s: float(action(s) - action(1.0)), 0.0, x_peak)
assert abs(x_root - x_equal) < 1e-8

# --- voltage across the film ---
for x in (0.0, 0.6, 1.0):
    p = phi_of(x)
    closed = (4 * thickness(x) * np.sqrt(MASS / KIN) / (3 * BIAS)
              * (p**1.5 - (p - BIAS)**1.5))
    assert abs(float(action(x, bias=BIAS)) / closed - 1) < 1e-9
x_bias = best(lambda s: action(s, bias=BIAS))
x_bias_est = x_peak - BIAS / (3 * d_phi)
x_half = best(lambda s: action(s, bias=BIAS / 2))
err_full = abs(x_bias - x_bias_est)
err_half = abs(x_half - (x_peak - BIAS / (6 * d_phi)))
assert err_full < 0.01 and 3 < err_full / err_half < 6

# --- hole confinement in silicon: triangular well is an upper estimate ---
field_si = BIAS / EOT * EPS_OX / EPS_SI


def lowest_level(potential):
    z = np.linspace(0, 12, 4001)[1:-1]
    h = z[1] - z[0]
    hop = KIN / MASS_SI / h**2
    return eigh_tridiagonal(2 * hop + potential(z), -hop * np.ones(len(z) - 1),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


level = -ai_zeros(1)[0][0] * (KIN / MASS_SI)**(1 / 3) * field_si**(2 / 3)
assert abs(lowest_level(lambda z: field_si * z) / level - 1) < 1e-4
assert lowest_level(lambda z: field_si * 3 * (1 - np.exp(-z / 3))) < level
x_conf = best(lambda s: action(s, lowering=level))
assert abs(x_conf - (x_peak - 2 * level / (3 * d_phi))) < 1e-5
kt = const.k * TEMP / const.e
x_therm = best(lambda s: action(s, lowering=kt))
assert abs(x_therm - (x_peak - 2 * kt / (3 * d_phi))) < 1e-5

# --- mass that varies with composition; bowed barrier ---
x_heavy = best(lambda s: action(s, mass_rise=0.2))
x_light = best(lambda s: action(s, mass_rise=-0.2))
assert x_light < x_peak < x_heavy
deficit = d_phi / ENDS[3] - 2 * d_eps / ENDS[1]
rise_crit = deficit / (1 - deficit)
assert best(lambda s: action(s, mass_rise=0.9 * rise_crit)) < 0.995
assert best(lambda s: action(s, mass_rise=1.1 * rise_crit)) > 0.9999
bow_crit = d_phi - 2 * d_eps * ENDS[3] / ENDS[1]
assert best(lambda s: action(s, bow=0.9 * bow_crit)) < 0.995
assert best(lambda s: action(s, bow=1.1 * bow_crit)) > 0.9999

# --- two-band dispersion, checked on a 2x2 band matrix ---
# the edge mass is the same at all compositions, so the coupling varies with the gap
for gap, p in ((GAPS[0], ENDS[2] - 0.3), (GAPS[1], ENDS[3])):
    coupling = np.sqrt(KIN * gap / MASS)
    kappa = np.sqrt(MASS * p * (1 - p / gap) / KIN)
    off = 1j * coupling * kappa
    energies = np.linalg.eigvals(np.array([[gap, off], [off, 0]]))
    assert np.min(abs(energies - p)) < 1e-7
    k = 0.01
    top = np.linalg.eigvalsh([[gap, coupling * k], [coupling * k, 0]])[0]
    assert abs(-top / (KIN * k**2 / MASS) - 1) < 1e-3
x_two = best(lambda s: action(s, gaps=GAPS))
assert x_two > x_peak

# --- prefactor of the transmission, and three effects together ---
x_pref = best(lambda s: -np.log(transmission(s)))
assert x_pref < x_peak


def together(s):
    return action(s, bias=BIAS, lowering=level, gaps=GAPS)


x_all = best(together)


# --- nitrogen content by counting atoms ---
def nitrogen_percent(silica_units, nitride_units):
    oxygen, nitrogen = 2 * silica_units, 4 * nitride_units
    silicon = silica_units + 3 * nitride_units
    return 100 * nitrogen / (oxygen + nitrogen + silicon)


n_formula = nitrogen_percent(1 - x_peak, x_peak)
n_silicon = nitrogen_percent(1 - x_peak, x_peak / 3)


def show(label, value, digits=3, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("inputs: eps %.1f to %.1f, barrier %.1f to %.1f eV" % ENDS)
print(f"EOT {EOT} nm, hole mass {MASS} m_e, film voltage {BIAS} V")
print(f"gaps {GAPS[0]} and {GAPS[1]} eV, incident energy {E_IN} eV")
print(f"silicon: permittivity {EPS_SI}, hole mass {MASS_SI} m_e")
show("zero of permittivity line x_eps", x_eps, 4)
show("zero of barrier line x_phi", x_phi, 4)
show("distance between the zeros L", span, 4)
show("peak from formula", x_peak, 4)
show("peak from direct maximisation", best(action), 4)
show("composition equal to pure nitride", x_equal, 4)
show("nitrogen at peak, x counts formula units", n_formula, 1, "at.%")
show("nitrogen at peak, x counts silicon atoms", n_silicon, 1, "at.%")
for name, x in (("silica", 0.0), ("peak", x_peak), ("nitride", 1.0)):
    print(f"{name}: eps {eps_of(x):.3f}, barrier {phi_of(x):.3f} eV, "
          f"merit {merit(x):.3f} eV^0.5")
    print(f"{name}: thickness {thickness(x):.3f} nm, action "
          f"{float(action(x)):.2f}, field {10*BIAS/thickness(x):.2f} MV/cm")
    print(f"{name}: full transmission {transmission(x):.2e}")
show("rough breakdown field for comparison", BREAKDOWN, 0, "MV/cm")
show("merit gain of peak over silica", 100*(merit_peak/merit(0)-1), 1, "%")
show("merit gain of peak over nitride", 100*(merit_peak/merit(1)-1), 1, "%")
s_peak = float(action(x_peak))
show("exp(-action) ratio silica/peak", np.exp(s_peak - float(action(0.0))), 0)
show("exp(-action) ratio nitride/peak", np.exp(s_peak - float(action(1.0))), 2)
show("full transmission ratio silica/peak",
     transmission(0.0) / transmission(x_peak), 0)
show("full transmission ratio nitride/peak",
     transmission(1.0) / transmission(x_peak), 2)
show("peak with film voltage", x_bias)
show("peak with film voltage, estimate", x_bias_est)
show("surface field in silicon", 10 * field_si, 2, "MV/cm")
show("confinement level, upper estimate", level, 3, "eV")
show("peak with confinement", x_conf)
print(f"thermal energy at {TEMP:.0f} K: {kt:.4f} eV")
show("peak with barrier lowered by thermal energy", x_therm)
show("peak, mass 20 % heavier in nitride", x_heavy)
show("peak, mass 20 % lighter in nitride", x_light)
show("mass rise that removes interior peak", 100 * rise_crit, 1, "%")
show("bowing that removes interior peak", bow_crit, 3, "eV")
show("peak with two-band dispersion, fixed edge mass", x_two)
show("peak with transmission prefactor", x_pref)
show("peak with voltage, confinement and two bands, fixed edge mass", x_all)
show("action there", float(together(x_all)), 2)
show("same model, action of silica", float(together(0.0)), 2)
show("same model, action of nitride", float(together(1.0)), 2)
print("done: every assertion held")
```

Output:

```
inputs: eps 3.9 to 7.5, barrier 4.5 to 1.9 eV
EOT 1.5 nm, hole mass 0.4 m_e, film voltage 1.0 V
gaps 9.0 and 5.3 eV, incident energy 0.1 eV
silicon: permittivity 11.7, hole mass 0.29 m_e
zero of permittivity line x_eps: -1.0833
zero of barrier line x_phi: 1.7308
distance between the zeros L: 2.8141
peak from formula: 0.7927
peak from direct maximisation: 0.7927
composition equal to pure nitride: 0.5689
nitrogen at peak, x counts formula units: 51.4 at.%
nitrogen at peak, x counts silicon atoms: 42.8 at.%
silica: eps 3.900, barrier 4.500 eV, merit 8.273 eV^0.5
silica: thickness 1.500 nm, action 20.62, field 6.67 MV/cm
silica: full transmission 3.77e-10
peak: eps 6.754, barrier 2.439 eV, merit 10.547 eV^0.5
peak: thickness 2.598 nm, action 26.29, field 3.85 MV/cm
peak: full transmission 2.32e-12
nitride: eps 7.500, barrier 1.900 eV, merit 10.338 eV^0.5
nitride: thickness 2.885 nm, action 25.77, field 3.47 MV/cm
nitride: full transmission 4.90e-12
rough breakdown field for comparison: 10 MV/cm
merit gain of peak over silica: 27.5 %
merit gain of peak over nitride: 2.0 %
exp(-action) ratio silica/peak: 290
exp(-action) ratio nitride/peak: 1.69
full transmission ratio silica/peak: 163
full transmission ratio nitride/peak: 2.12
peak with film voltage: 0.660
peak with film voltage, estimate: 0.665
surface field in silicon: 2.22 MV/cm
confinement level, upper estimate: 0.436 eV
peak with confinement: 0.681
thermal energy at 358 K: 0.0309 eV
peak with barrier lowered by thermal energy: 0.785
peak, mass 20 % heavier in nitride: 0.887
peak, mass 20 % lighter in nitride: 0.649
mass rise that removes interior peak: 69.0 %
bowing that removes interior peak: 0.776 eV
peak with two-band dispersion, fixed edge mass: 0.982
peak with transmission prefactor: 0.750
peak with voltage, confinement and two bands, fixed edge mass: 0.678
action there: 17.92
same model, action of silica: 14.23
same model, action of nitride: 16.31
done: every assertion held
```
